# Boron dependence of alkaline silicon etching in the four-electron reduction model, part 1

(Sections cited here and not found follow in the second part.)

## First half: derivation from reaction rates and transport

### The result

Let \(R\) be the etch rate of silicon in an alkaline solution, expressed as thickness removed per unit time, and \(C\) the concentration of electrically active boron. In Seidel's four-electron picture, etching slows in heavily boron-doped silicon because the reduction of water runs short of conduction electrons. The local exponent of the fall is

\[
m\equiv-\frac{d\ln R}{d\ln C}
=\frac{4a}{a+c}\left[\frac{F_{1/2}(\eta)}{F_{-1/2}(\eta)}
-\frac{d\delta}{d\ln C}-\frac{d\phi}{d\ln C}\right].
\tag{1}
\]

Here \(\eta=(E_v-E_F)/kT\) is the depth of the Fermi level below the bulk valence-band edge, in units of \(kT\). The functions \(F_{\pm1/2}\) are Fermi integrals, defined below. The narrowing of the gap by doping is \(\delta kT\), and \(\phi kT\) is the downward bending of the bands at the surface. The positive number \(a\) and the non-negative number \(c\) say how strongly oxidation and reduction respond to the potential across the Helmholtz layer, the molecular layer of solution next to the solid.

The law \(R\propto C^{-4}\) follows if the holes are nondegenerate, the gap and the bending do not change with doping, and \(c=0\). In the degenerate regime the first ratio in the bracket exceeds one. An inverse fourth power then requires compensation by the other terms or by a positive \(c\), and it is not a general consequence of transferring four electrons.

### Assumptions and charge count

The model is one-dimensional, steady and at open circuit: no external contact carries current. The solution composition and temperature are fixed while \(C\) varies. Electrons pass between crystal and solution through the conduction band alone. The conduction band is dilute, and its electrons follow the local band edge classically, without confinement at the surface. The valence band is a single parabolic band. Boron is taken as fully active in a metallic impurity system, so the bulk hole density is \(p=C\).

Dissolving one silicon atom releases four electrons into the crystal. The water reaction

\[
4\mathrm{H_2O}+4e^-\rightarrow4\mathrm{OH^-}+2\mathrm{H_2}
\tag{2}
\]

takes four back. In the steady state, one complete reduction therefore accompanies each dissolved atom. This fixes the ratio of the two reactions, but it does not yet say how the reduction rate depends on electron density.

### Where a fourth-order rate comes from

Represent a reduction site by four states \(X_0,X_1,X_2,X_3\), the subscript counting captured electrons. Their probabilities are \(x_0,\ldots,x_3\). At surface electron density \(n_s\), the capture rates are \(k_jn_s\), with \(j=1,\ldots,4\). The first three captures can be undone at rates \(b_1,b_2,b_3\). The fourth is irreversible: it releases the products and restores \(X_0\).

Let \(J\) be the number of completed cycles per site and time. In the steady state no state accumulates, so the same net flux crosses every step:

\[
\begin{aligned}
J&=k_1n_sx_0-b_1x_1=k_2n_sx_1-b_2x_2\\
&=k_3n_sx_2-b_3x_3=k_4n_sx_3.
\end{aligned}
\tag{3}
\]

Solving from the last step backwards gives

\[
\begin{aligned}
x_3&=\frac{J}{k_4n_s},\\
x_2&=\frac{J+b_3x_3}{k_3n_s}
=\frac{J}{k_3n_s}+\frac{Jb_3}{k_3k_4n_s^2},\\
x_1&=\frac{J+b_2x_2}{k_2n_s}
=\frac{J}{k_2n_s}+\frac{Jb_2}{k_2k_3n_s^2}
+\frac{Jb_2b_3}{k_2k_3k_4n_s^3},\\
x_0&=\frac{J+b_1x_1}{k_1n_s}
=\frac{J}{k_1n_s}+\frac{Jb_1}{k_1k_2n_s^2}\\
&\quad+\frac{Jb_1b_2}{k_1k_2k_3n_s^3}
+\frac{Jb_1b_2b_3}{k_1k_2k_3k_4n_s^4}.
\end{aligned}
\tag{4}
\]

The probabilities add to one. At sufficiently small \(n_s\), with nonzero return rates, the last term of \(x_0\) is the largest. Setting it equal to one gives

\[
J\simeq\frac{k_1k_2k_3k_4}{b_1b_2b_3}\,n_s^4.
\tag{5}
\]

The sites then spend nearly all their time in \(X_0\). Three captures come close to equilibrium before the fourth completes the reaction, and each contributes one factor of \(n_s\).

The range of this limit is easiest to see for equal constants, \(k_j=k\) and \(b_j=b\). Define \(u=kn_s/b\). The sum of the four lines in (4) contains four terms in \(1/n_s\), three in \(1/n_s^2\), two in \(1/n_s^3\) and one in \(1/n_s^4\). Multiplying by \(b/J\) gives

\[
\frac{b}{J}=\frac4u+\frac3{u^2}+\frac2{u^3}+\frac1{u^4}.
\tag{6}
\]

Since \(b\) is fixed, the order of the reaction is minus the logarithmic derivative of the right-hand side:

\[
\frac{d\ln J}{d\ln n_s}
=\frac{4/u+6/u^2+6/u^3+4/u^4}
{4/u+3/u^2+2/u^3+1/u^4}.
\tag{7}
\]

It is 3.98 at \(u=0.01\), 3.78 at \(u=0.1\), 2.00 at \(u=1\) and 1.08 at \(u=10\). If all return rates vanish, adding the terms left in (4) gives \(J=n_s/\sum_j(1/k_j)\), which is first order. The same four electrons are transferred in each case. Fourth order expresses reversibility before the last capture.

From here on the low-density limit (5) is used. The density of reduction sites is taken not to depend on boron, so \(R\) is proportional to \(J\).

### The electron density at open circuit

Let \(x\) run from the surface into the crystal, and let \(\psi(x)\) be the local downward bending divided by \(kT\). Thus \(\psi(0)=\phi\), and \(\psi=0\) in the bulk. With diffusion constant \(D\), the electron flux into the crystal is

\[
J_n=-D\left(\frac{dn}{dx}-n\frac{d\psi}{dx}\right).
\tag{8}
\]

The second term is drift towards the surface when the bands bend downward there. Write \(n=w e^\psi\). Then

\[
\frac{dn}{dx}=e^\psi\frac{dw}{dx}+w e^\psi\frac{d\psi}{dx},
\qquad
J_n=-De^\psi\frac{dw}{dx}.
\tag{9}
\]

Holes are abundant, and their Fermi level is taken as flat. Recombination vanishes when electrons and holes share a Fermi level, which means \(w=n_b\), the equilibrium electron density of the bulk. It is positive for \(w>n_b\) and negative for \(w<n_b\). Write it as \(r(x)(w-n_b)\), with \(r(x)>0\). In the steady state,

\[
\frac{dJ_n}{dx}=-r(x)(w-n_b).
\tag{10}
\]

Open circuit makes the total charge current through the interface zero. Because the valence band exchanges no charge with the solution, the electron current there must itself vanish: \(J_n(0)=0\). Deep in the crystal, at \(x=X\), \(w=n_b\). Multiply (10) by \(w-n_b\) and integrate. Integration by parts on the left gives

\[
\left[(w-n_b)J_n\right]_0^X-\int_0^X J_n\frac{dw}{dx}\,dx
=-\int_0^X r(w-n_b)^2dx.
\tag{11}
\]

The boundary term is zero at both ends. Substituting (9) and moving everything to one side,

\[
\int_0^XDe^\psi\left(\frac{dw}{dx}\right)^2dx
+\int_0^Xr(w-n_b)^2dx=0.
\tag{12}
\]

Neither integral can be negative, so both vanish and \(w=n_b\) throughout. At the surface,

\[
n_s=n_b e^\phi.
\tag{13}
\]

The recombination lifetime has dropped out. Electrons may be injected and captured rapidly at the surface, but the two fluxes cancel.

This changes when a contact or another interfacial path permits a net flux \(J_n(0)=J_0\). For flat bands and lifetime \(\tau\), let \(L=\sqrt{D\tau}\). The excess density obeys \(Dn''=(n-n_b)/\tau\) and vanishes at \(X\), so \(n-n_b=B\sinh[(X-x)/L]\). The surface flux fixes \(J_0=(DB/L)\cosh(X/L)\), and hence

\[
n_s-n_b=\frac{J_0L}{D}\tanh\frac XL.
\tag{14}
\]

Lifetime matters here. It does not set the density in the open-circuit model with conduction-band exchange alone.

### Matching oxidation to reduction

Let \(v\) be the potential of the solid side of the Helmholtz layer relative to the solution side, multiplied by the elementary charge \(q\) and divided by \(kT\). Raising \(v\) assists oxidation and hinders reduction. Over the range considered, take

\[
R=Ae^{av},\qquad R=Kn_s^4e^{-cv},
\tag{15}
\]

where \(A\) and \(K\) do not depend on boron. Equality of the two rates determines \(v\). Taking logarithms,

\[
v=\frac{\ln K+4\ln n_s-\ln A}{a+c}.
\tag{16}
\]

Insert this into \(\ln R=\ln A+av\):

\[
\ln R=\frac{c\ln A+a\ln K+4a\ln n_s}{a+c}.
\tag{17}
\]

The first two terms are constant. When electrons become scarce, \(v\) falls and slows oxidation until the rates match. If \(c>0\), the same shift also helps reduction, and the dependence on \(n_s\) is weaker than fourth power.

### From electron density to boron concentration

The valence-band density follows by counting states. With hole mass \(m_h\), two spin states and \(k^2=2m_hkT\epsilon/\hbar^2\), where \(k\) is the wave number on the left and Boltzmann's constant in the product \(kT\),

\[
\begin{aligned}
p&=\frac1{\pi^2}\int_0^\infty\frac{k^2\,dk}{1+e^{\epsilon-\eta}}
=N_vF_{1/2}(\eta),\\
N_v&=2\left(\frac{m_hkT}{2\pi\hbar^2}\right)^{3/2}.
\end{aligned}
\tag{18}
\]

The Fermi integrals, with \(f=1/(1+e^{\epsilon-\eta})\), are

\[
F_{1/2}=\frac2{\sqrt\pi}\int_0^\infty\sqrt\epsilon\,f\,d\epsilon,
\qquad
F_{-1/2}=\frac1{\sqrt\pi}\int_0^\infty\frac{f}{\sqrt\epsilon}\,d\epsilon.
\tag{19}
\]

Because \(\partial f/\partial\eta=-\partial f/\partial\epsilon\), integration by parts gives

\[
\frac{dF_{1/2}}{d\eta}
=-\frac2{\sqrt\pi}\int_0^\infty\sqrt\epsilon
\frac{\partial f}{\partial\epsilon}\,d\epsilon
=\frac1{\sqrt\pi}\int_0^\infty\frac f{\sqrt\epsilon}\,d\epsilon
=F_{-1/2}.
\tag{20}
\]

The boundary term vanishes at zero through \(\sqrt\epsilon\), and at infinity through \(f\). Since \(p=C\) and \(N_v\) is fixed, \(d\eta/d\ln C=F_{1/2}/F_{-1/2}\).

Let \(E_g\) be the gap without doping-induced narrowing and \(N_c\) the effective density of the conduction band. The conduction edge lies \(E_g-\delta kT+\eta kT\) above the Fermi level, so

\[
\ln n_s=\ln N_c-\frac{E_g}{kT}+\delta-\eta+\phi.
\tag{21}
\]

Differentiation gives

\[
-\frac{d\ln n_s}{d\ln C}
=\frac{F_{1/2}}{F_{-1/2}}-\frac{d\delta}{d\ln C}
-\frac{d\phi}{d\ln C}.
\tag{22}
\]

Multiplication by \(4a/(a+c)\), from (17), proves (1).

For \(\eta\ll-1\), both Fermi integrals approach \(e^\eta\) and their ratio is one. For \(\eta\gg1\), replacing \(f\) by one below \(\epsilon=\eta\) and by zero above it gives

\[
F_{1/2}\simeq\frac{4\eta^{3/2}}{3\sqrt\pi},\qquad
F_{-1/2}\simeq\frac{2\eta^{1/2}}{\sqrt\pi},\qquad
\frac{F_{1/2}}{F_{-1/2}}\simeq\frac{2\eta}{3}.
\tag{23}
\]

In that limit \(\eta\propto C^{2/3}\). For fixed gap and bending and \(c=0\), \(R\propto e^{-4\eta}\), which falls faster than any fixed power of \(C\). Pauli exclusion forces added holes into deeper valence states, so the Fermi level moves further than in a dilute hole gas.

## Second half: derivation from equilibrium, and what the two routes assume

### Symbols and results carried over

The exponent is \(m=-d\ln R/d\ln C\), where \(R\) is the etch rate and \(C\) the active boron concentration. The bulk Fermi level lies \(\eta kT\) below the valence edge, gap narrowing is \(\delta kT\), and downward surface bending is \(\phi kT\). The Helmholtz potential is \(v\), in units of \(kT/q\), with response coefficients \(a\) for oxidation and \(c\) for reduction. The first half obtained (1) from capture rates, electron transport and Fermi integrals. It also found \(n_s=n_be^\phi\) for the surface and bulk electron densities at open circuit, and a reaction order below four when the captures are not close to equilibrium.

### A transition state holding four electrons

The second derivation starts from free energies. Suppose that the slow event of water reduction passes through a rare transition state containing four more electrons than the resting site. Suppose also that this state is in equilibrium with the resting site and with the electrons of the crystal at a common Fermi level \(E_F\). Water and hydroxide activities are fixed.

Forming the transition state removes four electrons from a reservoir at \(E_F\). If its free energy exceeds that of the resting site by \(\Delta G\), its probability is proportional to \(\exp[-(\Delta G-4E_F)/kT]\). Measure the electronic part of \(\Delta G\) from the conduction edge at the surface, \(E_{cs}\):

\[
\Delta G=4E_{cs}+G_0+c\,kT\,v.
\tag{24}
\]

The constant \(G_0\) contains the chemistry that does not change with boron. The last term is the linear response to the Helmholtz potential and defines \(c\) on this route. If the transition state reacts at a fixed frequency, then

\[
\ln R=\text{constant}+4y-cv,
\qquad y=\frac{E_F-E_{cs}}{kT}.
\tag{25}
\]

The factor four is the number of electrons held by the transition state relative to the resting state. A transition state reached after one electron would give a factor one, even if three more electrons followed.

The oxidation barrier is also taken to respond linearly, so \(\ln R=\text{constant}+av\). For a small change of doping, the two reactions must change by the same amount:

\[
d\ln R=a\,dv=4\,dy-c\,dv.
\tag{26}
\]

Thus \((a+c)dv=4\,dy\), and

\[
d\ln R=\frac{4a}{a+c}\,dy.
\tag{27}
\]

The kinetic route has given the exponent (1), and the equilibrium route has so far tied the change in etch rate to the change in \(y\), the Fermi level relative to the surface conduction edge. It remains to find how \(y\) varies with boron, to compare what the two routes assume, and to see what exponents and electron supply the model gives in a numerical example.
